\section*{Error bars on slab surface energies: noise or oscillation?}

\textbf{Setting.} Take Pt(001) slabs of $N=5$ to $13$ layers. Let $E(N)$ be the energy per surface cell, $A$ the cell area of one face, $\gamma$ the surface energy of each of two equal faces, and $e_b$ the bulk energy per layer:
\begin{equation}
E(N)=N e_b+2\gamma A+\delta_N .
\label{eq:slab}
\end{equation}
As a model of the quantum-size oscillation, assume a period of two layers, $\delta_N=(-1)^N a$, with an assumed amplitude $a=5$ meV. Two estimates of $2\gamma A$ are compared:
\begin{itemize}
\item the Boettger increment, $E(N)-N[E(N)-E(N-1)]$, taken at $N=13$;
\item the Fiorentini--Methfessel fit, the intercept of an unweighted least-squares line through $n$ consecutive thicknesses with mean $\bar N$. Here $n=9$ and $\bar N=9$.
\end{itemize}
An error means estimate minus true $2\gamma A$.

\subsection*{Wrong attempt (do not copy)}

This attempt is wrong. Both estimates are linear in the energies, $\sum_N w_N E(N)$. Every departure has size $a$, so set $s=a$ and write
\begin{equation}
\text{error bar}^2=s^2\sum_N w_N^2 .
\label{eq:fault}
\end{equation}
The increment has weights $1-N$ on $E(N)$ and $N$ on $E(N-1)$, which gives
\begin{equation}
\sigma_{\rm inc}=a\sqrt{N^2+(N-1)^2}=88.5\ \text{meV}.
\end{equation}
The fit gives
\begin{equation}
\sigma_{\rm fit}=a\sqrt{\frac1n+\frac{12\bar N^2}{n(n^2-1)}}=6.04\ \text{meV}.
\end{equation}
Wrong conclusion: the oscillation harms the increment 14.6 times as much as the fit.

\subsection*{Symptom}

Look at the residuals $r_N$ of the nine-slab fit. They are $+(1+1/n)a$ for even $N$ and $-(1-1/n)a$ for odd $N$, so the sign changes at every step. Their neighbour correlation is
\begin{equation}
\frac{\sum r_N r_{N-1}}{\sum r_N^2}=-0.889 .
\end{equation}
For independent errors of standard deviation $s$, the least-squares fit gives the expected values $\langle\sum r_N r_{N-1}\rangle=-1.56\,s^2$ and $\langle\sum r_N^2\rangle=7\,s^2$. Their ratio is $-0.222$.

\subsection*{Faulty line}

The fault is Eq.~(\ref{eq:fault}). It drops all cross terms $w_N w_M\delta_N\delta_M$ with $N\ne M$. They average to zero for independent errors of zero mean, but here $\delta_N\delta_{N-1}=-a^2$ for every neighbouring pair.

\subsection*{Mended derivation}

With $S=\sum(N-\bar N)^2=n(n^2-1)/12$, the fitted slope is $\sum(N-\bar N)E(N)/S$. The intercept is the mean energy minus $\bar N$ times this slope, so its weights are
\begin{equation}
w_N=\frac1n-\frac{\bar N(N-\bar N)}{S}.
\end{equation}
They satisfy $\sum w_N=1$ and $\sum w_N N=0$. The error is therefore $\sum w_N\delta_N$, signs included.

\emph{Independent errors} of zero mean and common standard deviation $s$: the cross terms average out, and
\begin{equation}
\operatorname{var}(2\gamma A)=s^2\left[\frac1n+\frac{12\bar N^2}{n(n^2-1)}\right].
\end{equation}
The increment is the line through two points. Setting $n=2$ and $\bar N=N-\tfrac12$ gives $s^2[N^2+(N-1)^2]$.

\emph{Alternating departures}, with thinnest slab $N_1$: for odd $n$, $\sum\delta_N=(-1)^{N_1}a$, and $\sum(N-\bar N)\delta_N=0$ by symmetry. For even $n$, neighbours cancel in the first sum, and the $n/2$ pairs give $-(-1)^{N_1}na/2$ in the second. Hence
\begin{equation}
\text{error}=(-1)^{N_1}a\times
\begin{cases}
1/n, & n\ \text{odd},\\
6\bar N/(n^2-1), & n\ \text{even}.
\end{cases}
\label{eq:mended}
\end{equation}
For the increment, $n=2$ and $N_1=N-1$, so the error is $(-1)^{N-1}[N+(N-1)]a$.

\subsection*{Size of the error}

\begin{center}
\begin{tabular}{lrr}
Estimate & Wrong bar (meV) & Model error (meV)\\
\hline
Increment, $N=13$ & $88.5$ & $125$\\
Fit, 5 to 13 layers & $6.04$ & $-0.556$\\
Fit, 6 to 13 layers & $7.54$ & $4.52$
\end{tabular}
\end{center}

The wrong bar is too small for the increment, by a factor of 1.41, and too large for the nine-slab fit, by a factor of 10.9. In this model the oscillation harms the increment 225 times as much as the nine-slab fit, not 14.6 times.

The last row shows what the noise formula hides. Dropping the five-layer slab makes $n$ even. The wrong bar grows by a factor of 1.25, while the size of the error grows by a factor of 8.14 and its sign flips.

\textbf{Rule for this page.} Use the variance formulas for independent errors. For a known oscillation, insert $\delta_N$ into $\sum w_N\delta_N$ and keep the signs.